# Interface charge and the decoupling of polarizations in a ferroelectric bilayer

## Result

Two ferroelectric layers lie on top of each other between short-circuited electrodes. Their spontaneous polarizations $p_1$ and $p_2$ point along the normal and differ. A free sheet charge at the interface, of density

$$\sigma=p_2-p_1 ,$$

removes the electric field from both layers, and each layer then rests at its own spontaneous polarization. Whether the layers are also decoupled when they respond or switch depends on the mobility of the charge. Trapped charge decouples only the rest state. Charge that follows the polarizations freely, at no energy cost, decouples the responses too.

## Setting and theorem

The normal $z$ points from layer 1 to layer 2. Layer $i$ has thickness $l_i$ and a uniform polarization $P_i$ along $z$. The displacement is $D_i=\varepsilon_iE_i+P_i$, where $\varepsilon_i>0$ is the background permittivity and $P_i$ the ferroelectric part alone. The zero-field energy density $f_i(P_i)$ is smooth and has its absolute minima at $\pm P_{s,i}$, with $P_{s,i}>0$ and positive curvature there. Strain at fixed mechanical conditions is absorbed in $f_i$. The electrodes screen perfectly, and the interface charge is a plane of zero thickness. Define

$$\Delta=P_2-P_1,\qquad S=\varepsilon_1l_2+\varepsilon_2l_1,\qquad K=\frac{l_1l_2}{S}.$$

**Theorem.** Let $p_i$ be either of the values $\pm P_{s,i}$.

(a) At fixed $\sigma$, the state $(p_1,p_2)$ is an equilibrium if and only if $\sigma=p_2-p_1$. It is then an absolute energy minimum.

(b) At fixed $\sigma$ the layers remain coupled, with the constant $K$, even at this matching charge.

(c) If $\sigma$ adjusts without energy cost to minimize the energy at every $P_1,P_2$, then $\sigma=\Delta$ and the coupling vanishes for all polarizations.

The proof needs the fields and the energy.

## Lemma 1: the fields

*At short circuit,*

$$E_1=\frac{l_2(\Delta-\sigma)}{S},\qquad E_2=-\frac{l_1(\Delta-\sigma)}{S}.$$

**Proof.** Gauss's law at the interface gives $D_2-D_1=\sigma$, or

$$\varepsilon_2E_2-\varepsilon_1E_1=\sigma-\Delta .$$

The electrodes are at equal potential, so $l_1E_1+l_2E_2=0$ and $E_2=-(l_1/l_2)E_1$. Substitution gives

$$-\left(\frac{\varepsilon_2l_1}{l_2}+\varepsilon_1\right)E_1=-\frac{S}{l_2}E_1=\sigma-\Delta ,$$

which is the first formula. Multiplication by $-l_1/l_2$ gives the second. $\square$

The bound interface charge is $-\Delta$, so the net charge $\sigma-\Delta$ is the source of the fields. Matching charge neutralizes the bound charge. If layer 1 has the larger positive polarization, the bound charge is positive and electrons are needed.

## Lemma 2: the energy

*The energy per area at fixed $\sigma$ is*

$$G=l_1f_1(P_1)+l_2f_2(P_2)+\tfrac12K(\Delta-\sigma)^2 .$$

**Proof.** At zero voltage no work is done by moving charge between the electrodes, so $G$ is the sum of the zero-field energies and the field energy. By Lemma 1 the latter is

$$\tfrac12\left(\varepsilon_1l_1E_1^2+\varepsilon_2l_2E_2^2\right)
=\frac{(\Delta-\sigma)^2}{2S^2}\left(\varepsilon_1l_1l_2^2+\varepsilon_2l_2l_1^2\right).$$

The last bracket equals $l_1l_2(\varepsilon_1l_2+\varepsilon_2l_1)=l_1l_2S$. One factor $S$ cancels and leaves $\tfrac12K(\Delta-\sigma)^2$. $\square$

Since $\partial\Delta/\partial P_1=-1$ and $\partial\Delta/\partial P_2=+1$,

$$\frac{\partial G}{\partial P_1}=l_1f_1'-K(\Delta-\sigma)=l_1(f_1'-E_1),$$

$$\frac{\partial G}{\partial P_2}=l_2f_2'+K(\Delta-\sigma)=l_2(f_2'-E_2),$$

where $K/l_1=l_2/S$ and $K/l_2=l_1/S$ were used. Equilibrium therefore means $f_i'(P_i)=E_i$, the usual equation of state of each layer in its own field.

## Proof of the theorem

**(a)** Suppose that $(p_1,p_2)$ is an equilibrium. Since $p_i$ minimizes $f_i$, $f_i'(p_i)=0$ and hence $E_i=0$. Lemma 1 then requires $\sigma=p_2-p_1$.

Conversely, let $\sigma=p_2-p_1$. For any polarizations,

$$G\ge l_1f_1(p_1)+l_2f_2(p_2),$$

because each $f_i$ is at least its minimum and the field energy is not negative. At $(p_1,p_2)$ all three terms reach their lower bounds together, so this state is an absolute minimum.

**(b)** The second derivatives at fixed $\sigma$ are

$$\frac{\partial^2G}{\partial P_1^2}=l_1f_1''+K,\quad
\frac{\partial^2G}{\partial P_2^2}=l_2f_2''+K,\quad
\frac{\partial^2G}{\partial P_1\partial P_2}=-K .$$

The mixed derivative does not contain $\sigma$. No choice of fixed charge removes it.

**(c)** The charge enters only through $\tfrac12K(\Delta-\sigma)^2$. Its minimum over $\sigma$ is zero, at $\sigma=\Delta$. What remains is $l_1f_1(P_1)+l_2f_2(P_2)$, without a mixed term. $\square$

In case (c) the interface potential relative to the electrodes, $\phi=-l_1E_1=-K(\Delta-\sigma)$, is zero. The interface acts as a third, grounded electrode, and each layer is a short-circuited capacitor of its own.

**Remark on domains.** The bound in (a) extends to nonuniform states. Gradient energy and field energy are not negative, so domains cannot bring the energy below the matched uniform state. This requires that $\pm P_{s,i}$ be absolute minima over all directions of the polarization, that domains gain no elastic energy by straining differently from one another (in a clamped film they may), and that no gradient energy act across the interface plane, where the polarization jumps. Away from the match the bound is not reached by a uniform state, and domains may then lower the energy.

**Remark on the number of matches.** The signs give four combinations, $\sigma=\pm P_{s,2}\pm P_{s,1}$. For unequal magnitudes these are four different charges, and each suits one pair of directions. For equal magnitudes $\sigma=0$ suits both parallel states, and no free charge is needed.

## Consequences for trapped charge

**Response.** Let $P_1$ be displaced by an external agent while $\sigma$ is fixed and layer 2 stays in equilibrium. Differentiating $l_2f_2'(P_2)+K(P_2-P_1-\sigma)=0$ gives

$$(l_2f_2''+K)\,dP_2=K\,dP_1,\qquad
\frac{dP_2}{dP_1}=\frac{K}{K+l_2f_2''} .$$

For a very thin layer 2, $K\to l_2/\varepsilon_2$ and the ratio tends to $1/(1+\varepsilon_2f_2'')$. This is close to 1 if the ferroelectric susceptibility greatly exceeds the background permittivity. For a very thick layer 2, $K\to l_1/\varepsilon_1$ while $l_2f_2''$ grows, and the ratio tends to zero: the thin partner cannot move it.

**Error in the charge.** Let $\sigma=p_2-p_1+\delta$ with small $\delta$, and write $P_i=p_i+x_i$ and $k_i=l_if_i''(p_i)$. To first order the equilibrium conditions are

$$k_1x_1=K(x_2-x_1-\delta)=-k_2x_2 .$$

Hence $x_1=-(k_2/k_1)x_2$. Inserting this in the second equality and dividing by $K$ gives

$$x_2\left(1+\frac{k_2}{k_1}+\frac{k_2}{K}\right)=\delta .$$

If both thicknesses are scaled by the same factor, $k_1$, $k_2$ and $K$ scale alike and $x_2$ does not change. Thicker layers do not cure a wrong trapped charge.

## A mobile sheet with an energy cost

Electrons that come from the electrodes are not free of energy cost. Let the bottom of the lowest interface subband lie at height $w$ above the electrode Fermi level when $\phi=0$. A two-dimensional band of mass $m$ with two spin states has the density of states $m/(\pi\hbar^2)$. At low temperature, $n=|\sigma|/e$ electrons per area fill it to the energy $\pi\hbar^2n/m$. This model assumes that no higher subband is occupied and that $w$ does not change with the charge. If $-K\Delta\le w/e$, as in thin enough layers, the sheet stays empty and the coupling remains $K$. Otherwise equilibrium with the electrodes requires

$$w-e\phi+\frac{\pi\hbar^2n}{m}=0 .$$

With the quantum capacitance $C_q=e^2m/(\pi\hbar^2)$ this becomes, for $\sigma<0$,

$$-K(\Delta-\sigma)=\frac we-\frac{\sigma}{C_q}.$$

The right side is positive, so $\Delta<\sigma<0$: for $w\ge0$ the sheet does not fully compensate the step. If $\Delta$ is positive, positive free charge is needed and this electron sheet cannot supply it.

Differentiation gives $K(d\Delta-d\sigma)=d\sigma/C_q$, so $d\sigma=KC_q\,d\Delta/(1+KC_q)$ and

$$K(d\Delta-d\sigma)=K_{\rm eff}\,d\Delta,\qquad K_{\rm eff}=\frac{K}{1+KC_q}.$$

The response ratio is the earlier one with $K_{\rm eff}$ in place of $K$. The offset $w$ drops out of $K_{\rm eff}$ but leaves a static field. For $\Delta<0$, case (c) is the limit $w\to0$, $C_q\to\infty$. For thick layers with finite $w$ and $C_q$, $\phi$ stays finite while the fields $|E_i|=\phi/l_i$ fall, so the rest state approaches the match.

## Worked example: a lead zirconate titanate bilayer

Take the double well

$$f_i=a_i\left(\frac{P^4}{4P_{s,i}^2}-\frac{P^2}{2}\right),\qquad a_i=\frac{1}{2\varepsilon_0\chi_i}.$$

Its second derivative at $\pm P_{s,i}$ is $2a_i=1/(\varepsilon_0\chi_i)$, so $\chi_i$ is the ferroelectric susceptibility at rest. Layer 1 is Ti-rich, with $P_{s,1}=70$ µC/cm² and $\chi_1=80$. Layer 2 is softer, with $P_{s,2}=40$ µC/cm² and $\chi_2=200$. Both are 50 nm thick, with relative background permittivity 7. These are rough values.

**Matching charge.** For both polarizations positive, $\sigma=40-70=-30$ µC/cm², or $1.87\times10^{14}$ electrons/cm². In a scan of $\sigma$ from $-130$ to $130$ µC/cm² in steps of 5, the lowest uniform state reached the bulk energy at four charges, $\pm30$ and $\pm110$ µC/cm², as the theorem requires.

**Without charge.** Here $K=l_1/(2\varepsilon_1)=4.03$ V/(µC/cm²). This stiff coupling makes the polarizations nearly equal: $P_1=56.7$ and $P_2=55.0$ µC/cm². For a strictly common value $P$ and equal thicknesses, $f_1'(P)+f_2'(P)=0$ gives

$$P^2=\frac{1/80+1/200}{1/(80\cdot70^2)+1/(200\cdot40^2)}\approx3080,$$

or $P\approx55.5$ µC/cm², between the two. The small remaining step produces an interface potential of 6.9 V and fields of 1.38 MV/cm, negative in layer 1 and positive in layer 2. The energy $G$ lies 102 µJ/cm² above that of the matched state. This difference leaves out the energy needed to bring the free charge to the interface.

**Charge 10% too small.** In V/(µC/cm²), $k_1\approx0.706$ and $k_2\approx0.282$. With $\delta=+3$ µC/cm²,

$$x_2\approx\frac{3}{1+0.40+0.07}\approx2.0,\qquad x_1\approx-0.40\,x_2\approx-0.8 ,$$

both in µC/cm². The full nonlinear solution has $P_1=69.1$ and $P_2=42.0$ µC/cm², in agreement.

**Response at the match.** For frozen charge,

$$\frac{dP_2}{dP_1}=\frac{4.034}{4.034+0.282}\approx0.93 .$$

Both layers rest as if alone, yet a small forced change of layer 1 is almost fully copied by layer 2.

**Reversal with frozen charge.** The state with both polarizations negative is $P_1=-29.5$, $P_2=-57.4$ µC/cm². The fixed charge still demands a step near $-30$ µC/cm², while the bulk values would need $+30$. This state is a local minimum among uniform states, but lies 365 µJ/cm² above the positive one. As long as it stays trapped, the charge thus imprints a preferred direction. The field magnitude is 1.71 MV/cm in each layer.

**Equilibrium electron sheet.** With $w=1.0$ eV and $m$ equal to the free-electron mass, $C_q=66.9$ µF/cm². The sheet then holds $-23.5$ µC/cm², and

$$\phi=1.00+\frac{23.54}{66.93}\approx1.35\ \text{V},\qquad |E_i|=\frac{1.35\ \text{V}}{50\ \text{nm}}\approx0.27\ \text{MV/cm}.$$

The polarizations are 68.0 and 44.1 µC/cm², close to the bulk values but not equal to them. The product $KC_q\approx270$ reduces the coupling by a factor of 271, and $dP_2/dP_1$ falls to 0.038. This model sheet is therefore worse than perfectly matched trapped charge for the rest state, and far better for the response.

## When is the charge mobile?

In this example time decides between the two cases. At the no-charge field, thermionic emission over an electrode barrier of 1.0 eV, taken equal to $w$ for this estimate and lowered by 0.17 eV through the image force, would supply the matching charge from both electrodes in about 130 s at 300 K. This uses the initial rate and the free-electron Richardson constant; as the field falls, filling slows and ends short of the match. The tunnelling exponent for a triangular barrier is about 50, so injection at the Fermi level is strongly suppressed. Thermally assisted tunnelling just below the barrier top is not included in the 130 s and can shorten the initial filling time by a factor of ten or more. An empty interface stays nearly uncharged only during polarization changes much shorter than the actual filling time. The estimate does not apply to the emptying of a filled sheet. When a reversal makes $\phi$ negative, the fields push mobile electrons towards the electrodes, and only charge that is still trapped stays in place.

Trapped charge has its own lifetime. For a depth of 1.0 eV and an attempt rate of $10^{13}$ s⁻¹, both rough, the zero-field emission time $10^{-13}\,\text{s}\times\exp(1.0\ \text{eV}/k_BT)$ is $6\times10^3$ s at 300 K and 0.4 s at 400 K. Recapture is left out. A strong field shortens this time: at the 1.71 MV/cm of the reversed state, tunnelling out of the trap can reduce it to seconds or less at 300 K, and a trap that is positively charged when empty can release its electron faster still. The imprint may then fade quickly. A charge that counts as frozen at room temperature may be redistributed within a second in a hot device.

## The model beside a real film

The polarizations, susceptibilities and thicknesses are in the rough range of lead zirconate titanate films. The matching density is high: about 0.3 electron per interface cell if the cell is roughly 0.4 nm wide. The uncompensated field is 1.4 times a rough breakdown strength of 1 MV/cm, so leakage, breakdown or domains may intervene before the uniform no-charge state is reached. For the rough values used here, imperfect electrode screening costs more voltage than the finite width of the charge layer. An effective screening length of 0.01 nm at each electrode, already divided by the electrode's permittivity, gives

$$\frac{(70+40)\ \text{µC/cm}^2\times0.01\ \text{nm}}{\varepsilon_0}\approx1.24\ \text{V}.$$

This voltage opposes both polarizations. With frozen matching charge the two shift almost together, by about $-1.24/(0.706+0.282)\approx-1.3$ µC/cm². Spreading the charge over 1 nm inside layer 2 costs only 0.15 V, although the field within that nanometre peaks near 3.6 MV/cm. In the one-subband model the electron gas is degenerate, with a Fermi energy at the match of 0.45 eV, or 17 $k_BT$ at 300 K. In-plane masses of 1 and 8 electron masses would lower it to 0.16 eV. At so high a density a real interface well may fill several subbands. This also lowers the Fermi energy, measured from the lowest subband, and changes the quantum capacitance, so the numbers for the electron sheet are only a guide. Leakage through defects and lateral disorder of the charge are not sized. The printed numerical output gives the inputs and results in full.

## Table of computed values

```
Ps1 input: 70.0 uC/cm2
chi1 input: 80
l1 input: 50 nm
background permittivity 1 input: 7.0
Ps2 input: 40.0 uC/cm2
chi2 input: 200
l2 input: 50 nm
background permittivity 2 input: 7.0
Matching charge: -30.00 uC/cm2
Matching electron density: 1.872e+14 1/cm2
Coupling K: 4.034 V/(uC/cm2)
No charge: P1 56.67, P2 54.96 uC/cm2
No charge, excess energy: 101.75 uJ/cm2
Matched: P1 70.00, P2 40.00 uC/cm2
Matched, excess energy: 0.00 uJ/cm2
10% too little: P1 69.13, P2 41.98 uC/cm2
10% too little, excess energy: 0.89 uJ/cm2
Frozen, reversed: P1 -29.49, P2 -57.37 uC/cm2
Frozen, reversed, excess energy: 364.67 uJ/cm2
No charge: E1 -1.378, E2 1.378 MV/cm
No charge, interface potential: 6.89 V
Reversed: E1 1.712, E2 -1.712 MV/cm
dP2/dP1, frozen charge: 0.9346
Band edge input: 1.00 eV
Sheet mass input: 1.0 electron masses
Quantum capacitance: 66.93 uF/cm2
Electron sheet: P1 68.00, P2 44.13 uC/cm2
Electron sheet, charge: -23.54 uC/cm2
Electron sheet: E1 -0.270, E2 0.270 MV/cm
Electron sheet, interface potential: 1.352 V
dP2/dP1, electron sheet: 0.0383
dP2/dP1, nearly ideal mobile charge: 5.3e-08
Rough breakdown field input: 1.0 MV/cm
No-charge field / breakdown: 1.38
Fermi energy at match: 0.448 eV
Fermi energy / kT at 300 K: 17.3
Anisotropic masses input: 1.0, 8.0
Fermi energy, anisotropic mass: 0.158 eV
Charge-layer width input: 1.0 nm
Peak field in charge layer: 3.58 MV/cm
Voltage across charge layer: 0.145 V
Electrode effective screening input: 0.010 nm
Voltage lost at both electrodes: 1.242 V
Thermionic barrier lowering: 0.168 eV
Filling time at initial rate, 300 K: 1.3e+02 s
Tunnelling exponent, no charge: 49.6
Trap inputs: depth 1.0 eV, attempts 1e+13 1/s
Trap emission time, 300 K: 6.3e+03 s
Trap emission time, 400 K: 4.0e-01 s
```
